# Thermal Stress and the Griffith Cracking Thickness of GaN on Silicon: test program

```python
# RESULT UNDER TEST: a GaN film cooled on silicon carries the tensile stress
#   sigma = M * strain,  strain = integral of (alpha_GaN - alpha_Si) dT,
# and a crack that cuts the film and stops at the interface can run along the
# film only above the thickness (one that also cuts into the softer silicon can
# run in a somewhat thinner film)
#   h_c = 2*gamma * E' / (Z * sigma^2).
# M: biaxial modulus; E': plane-strain modulus; 2*gamma: energy of the two new
# surfaces per crack area; Z: release factor, pi/2 for half of a buried crack
# in a uniform isotropic solid, larger at a free surface.
# Units: GPa, nm, K, J/m^2 (1 GPa nm = 1 J/m^2); lattice data in angstrom, eV.
import numpy as np
from scipy.constants import e as electron_charge
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# ---------- rough typical inputs ----------
T_growth, T_room = 1300.0, 300.0           # K
theta = 750.0                              # K, oscillator temperature
A_gan, A_si = 6.4e-6, 4.2e-6               # 1/K, high-temperature expansion
C11, C12, C13, C33, C44 = 390.0, 145.0, 106.0, 398.0, 105.0   # GaN, GPa
S11, S12, S44 = 166.0, 64.0, 80.0          # Si cubic stiffness, GPa
wafer = 675e3                              # nm
a_lat, c_lat, u_lat = 3.19, 5.19, 0.375    # angstrom, angstrom, internal
cohesion = 9.0                             # eV per GaN pair


# ---------- thermal strain from quantum oscillators ----------
def occupation(T):
    return 1.0 / np.expm1(theta / T)


def alpha(A, T):
    x = theta / T
    return A * x**2 * np.exp(x) / np.expm1(x)**2


def strain_minimising_free_energy(A, g, T):
    """Elastic energy plus oscillator free energy; frequency falls as exp(-g e)."""
    k = g / A

    def free_energy(strain):
        w = theta * np.exp(-g * strain)
        return 0.5 * k * strain**2 + 0.5 * w + T * np.log(-np.expm1(-w / T))
    return minimize_scalar(free_energy, bounds=(0.0, 0.05), method="bounded",
                           options={"xatol": 1e-10}).x


d_occ = occupation(T_growth) - occupation(T_room)
contraction_gan, contraction_si = A_gan * theta * d_occ, A_si * theta * d_occ
for A, g, formula in ((A_gan, 3.0, contraction_gan), (A_si, 1.5, contraction_si)):
    direct = (strain_minimising_free_energy(A, g, T_growth)
              - strain_minimising_free_energy(A, g, T_room))
    # the formula is first order in strain; g*strain is of order 0.03
    assert abs(direct / formula - 1) < 0.02
strain = contraction_gan - contraction_si
span = T_growth - T_room

# ---------- biaxial modulus and stress ----------
M_gan = C11 + C12 - 2 * C13**2 / C33
E_plane = C11 - C13**2 / C33
stiffness = np.array([[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]])


def relaxed_energy(in_plane):
    def energy(normal):
        v = np.array([in_plane, in_plane, normal])
        return 0.5 * v @ stiffness @ v
    return minimize_scalar(energy, bracket=(-1.0, 0.0)).fun


step = 1e-3
stress_at_unit_strain = (relaxed_energy(1 + step)
                         - relaxed_energy(1 - step)) / (4 * step)
assert abs(stress_at_unit_strain / M_gan - 1) < 1e-6
sigma = M_gan * strain
assert sigma > 0

# ---------- direction-averaged silicon ----------
K_si = (S11 + 2 * S12) / 3
G_si = (S11 - S12 + 3 * S44) / 5
lam_si = K_si - 2 * G_si / 3
M_si = 2 * (lam_si + G_si) - 2 * lam_si**2 / (lam_si + 2 * G_si)

# ---------- surface energy by counting cut bonds on the lattice ----------
a1 = np.array([a_lat, 0, 0])
a2 = np.array([-a_lat / 2, a_lat * np.sqrt(3) / 2, 0])
a3 = np.array([0, 0, c_lat])
basis = [(1 / 3, 2 / 3, 0.0), (2 / 3, 1 / 3, 0.5)]
gallium = np.array([(p + 0) * a1 + (q + j) * a2 + r * a3
                    for p, q, r in basis for j in range(-3, 4)])
nitrogen = np.array([(p + i) * a1 + (q + j) * a2 + (r + u_lat + m) * a3
                     for p, q, r in basis for i in range(-6, 7)
                     for j in range(-5, 6) for m in (-1, 0, 1)])
distance = np.linalg.norm(gallium[:, None] - nitrogen[None], axis=2)
ga_i, n_i = np.where(distance < 2.2)
assert len(ga_i) == 4 * len(gallium)       # every Ga has four bonds
y_ga, y_n = gallium[ga_i, 1], nitrogen[n_i, 1]
cuts = [int(np.sum((y_ga - y) * (y_n - y) < 0))
        for y in (np.arange(40) + 0.37) / 40 * a2[1]]
bonds_cut = min(cuts)
assert bonds_cut == 2 and max(cuts) == 4
bond_energy = cohesion / 4
two_gamma_ev = bonds_cut * bond_energy / (a_lat * c_lat)
two_gamma = two_gamma_ev * electron_charge / 1e-20


# ---------- released energy by plane-strain finite elements ----------
def graded(smallest, ratio, length):
    count = int(np.ceil(np.log(1 + length * (ratio - 1) / smallest) / np.log(ratio)))
    points = np.concatenate([[0.0], np.cumsum(ratio ** np.arange(count))])
    return points * length / points[-1]


def crack(film, base, free_surface, smallest=1e-3, ratio=1.1, box=60.0):
    """Film thickness 1, unit traction on the crack face; film and base are
    (Cxx, Cxz, Czz, Cshear). Returns Z and mouth opening in units sigma*h/E'."""
    x = graded(smallest, ratio, box)
    above = 1 - graded(smallest, ratio, 1.0)[::-1]
    z = np.concatenate([above, 1 + graded(smallest, ratio, box)[1:]])
    tip, nx, nz = len(above) - 1, len(x), len(z)
    i, j = [v.ravel() for v in np.meshgrid(np.arange(nx - 1), np.arange(nz - 1),
                                           indexing="ij")]
    dx, dz = np.diff(x)[i], np.diff(z)[j]
    nodes = np.stack([i * nz + j, (i + 1) * nz + j,
                      (i + 1) * nz + j + 1, i * nz + j + 1], axis=1)
    dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(len(i), 8)

    def matrix(c):
        return np.array([[c[0], c[1], 0], [c[1], c[2], 0], [0, 0, c[3]]])
    D = np.where((j < tip)[:, None, None], matrix(film), matrix(base))
    sx, sz = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    Ke = np.zeros((len(i), 8, 8))
    for s in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for t in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            gx = sx * (1 + sz * t) / 2 / dx[:, None]
            gz = sz * (1 + sx * s) / 2 / dz[:, None]
            B = np.zeros((len(i), 3, 8))
            B[:, 0, 0::2], B[:, 1, 1::2] = gx, gz
            B[:, 2, 0::2], B[:, 2, 1::2] = gz, gx
            Ke += (B.transpose(0, 2, 1) @ D @ B) * (dx * dz / 4)[:, None, None]
    size = 2 * nx * nz
    rows, cols = np.repeat(dofs, 8, axis=1).ravel(), np.tile(dofs, (1, 8)).ravel()
    K = coo_matrix((Ke.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    load = np.zeros(size)
    face = np.diff(z)[:tip]
    load[2 * np.arange(tip)] += face / 2
    load[2 * np.arange(1, tip + 1)] += face / 2
    fixed = np.zeros(size, dtype=bool)
    fixed[2 * np.arange(tip, nz)] = True                     # uncracked plane
    fixed[2 * (np.arange(nx) * nz + nz - 1) + 1] = True      # bottom roller
    if not free_surface:
        fixed[2 * (np.arange(nx) * nz) + 1] = True           # symmetry plane
    keep = np.where(~fixed)[0]
    shift = np.zeros(size)
    shift[keep] = spsolve(K[keep][:, keep].tocsc(), load[keep],
                          permc_spec="MMD_AT_PLUS_A")
    modulus = film[0] - film[1]**2 / film[2]
    return modulus * (load @ shift), modulus * 2 * shift[0]


def isotropic(poisson):
    shear = 100.0
    lam = 2 * shear * poisson / (1 - 2 * poisson)
    return (lam + 2 * shear, lam, lam + 2 * shear, shear)


buried = []
for poisson in (0.10, 0.35):
    Z, mouth = crack(isotropic(poisson), isotropic(poisson), False)
    # tolerance: finite mesh and finite box
    assert abs(Z / (np.pi / 2) - 1) < 0.02
    assert abs(mouth / 4 - 1) < 0.02
    buried.append((Z, mouth))
gan = (C11, C13, C33, C44)
silicon = (lam_si + 2 * G_si, lam_si, lam_si + 2 * G_si, G_si)
Z_free = crack(isotropic(0.2), isotropic(0.2), True)[0]
Z_gan = crack(gan, gan, True)[0]
Z_real = crack(gan, silicon, True)[0]
Z_coarse = crack(gan, silicon, True, smallest=4e-3, ratio=1.2)[0]
Z_small_box = crack(gan, silicon, True, box=30.0)[0]
assert Z_free > 1.1 * np.pi / 2            # free surface releases more
assert Z_real > Z_gan > np.pi / 2          # softer substrate releases more
assert abs(Z_coarse / Z_real - 1) < 0.03
assert abs(Z_small_box / Z_real - 1) < 0.03


# ---------- Griffith thickness ----------
def thickness(Z, film_strain=strain, surfaces=two_gamma):
    return surfaces * E_plane / (Z * (M_gan * film_strain)**2)


h_simple, h_real = thickness(np.pi / 2), thickness(Z_real)
assert 300 < h_real < h_simple < 3000      # micrometre order

# ---------- finite wafer: two-layer plate from its energy ----------
edges = np.array([-wafer / 2, wafer / 2, wafer / 2 + h_simple])


def moment(n, layer):
    return (edges[layer + 1]**(n + 1) - edges[layer]**(n + 1)) / (n + 1)


plate = [M_si * moment(n, 0) + M_gan * moment(n, 1) for n in range(3)]
pull = -strain * M_gan * np.array([moment(0, 1), moment(1, 1)])
stretch, curvature = np.linalg.solve([[plate[0], plate[1]],
                                      [plate[1], plate[2]]], pull)
loss = -(stretch + curvature * (wafer + h_simple) / 2) / strain
loss_formula = 4 * M_gan * h_simple / (M_si * wafer)
stoney = 6 * sigma * h_simple / (M_si * wafer**2)
# both formulas are leading order in film/wafer thickness
assert abs(loss / loss_formula - 1) < 0.05
assert abs(abs(curvature) / stoney - 1) < 0.05

# ---------- neglected effects ----------
mixed_strain = contraction_gan - alpha(A_si, T_room) * span
extra = 0.5e-3

print(f"growth / final temperature: {T_growth:.0f} / {T_room:.0f} K")
print(f"oscillator temperature: {theta:.0f} K")
print(f"high-T expansion GaN / Si: {A_gan*1e6:.1f} / {A_si*1e6:.1f} 1e-6/K")
print(f"expansion at 300 K GaN / Si: {alpha(A_gan, T_room)*1e6:.2f} / "
      f"{alpha(A_si, T_room)*1e6:.2f} 1e-6/K")
print(f"mean expansion GaN / Si: {contraction_gan/span*1e6:.2f} / "
      f"{contraction_si/span*1e6:.2f} 1e-6/K")
print(f"occupation at growth / final T: {occupation(T_growth):.4f} / "
      f"{occupation(T_room):.4f}")
print(f"thermal mismatch strain: {strain*1e3:.3f} 1e-3")
print(f"GaN C11 C12 C13 C33 C44: {C11:.0f} {C12:.0f} {C13:.0f} {C33:.0f} {C44:.0f} GPa")
print(f"Si C11 C12 C44: {S11:.0f} {S12:.0f} {S44:.0f} GPa")
print(f"GaN biaxial modulus M: {M_gan:.1f} GPa")
print(f"GaN plane-strain modulus E': {E_plane:.1f} GPa")
print(f"averaged Si bulk / shear / biaxial modulus: {K_si:.1f} / {G_si:.1f} / {M_si:.1f} GPa")
print(f"tensile stress: {sigma:.3f} GPa = "
      f"{sigma*1e9*1e-30/electron_charge:.5f} eV/angstrom^3")
print(f"GaN lattice a / c: {a_lat:.2f} / {c_lat:.2f} angstrom")
print(f"cohesion per pair / energy per bond: {cohesion:.1f} / {bond_energy:.2f} eV")
print(f"bonds cut per a*c cell, cheapest / dearest m-plane cut: {bonds_cut} / {max(cuts)}")
print(f"two surfaces 2*gamma: {two_gamma:.2f} J/m^2 = {two_gamma_ev:.3f} eV/angstrom^2")
print(f"pi/2: {np.pi/2:.4f}")
print(f"buried crack Z, Poisson ratio 0.10 / 0.35: {buried[0][0]:.4f} / {buried[1][0]:.4f}")
print(f"buried crack mouth opening (formula 4): {buried[0][1]:.3f} / "
      f"{buried[1][1]:.3f} sigma*h/E'")
print(f"Z free surface, isotropic: {Z_free:.3f}")
print(f"Z free surface, GaN on GaN: {Z_gan:.3f}")
print(f"Z free surface, GaN on Si: {Z_real:.3f}")
print(f"Z shift, coarser mesh: {100*(Z_coarse/Z_real-1):+.2f} %")
print(f"Z shift, half box: {100*(Z_small_box/Z_real-1):+.2f} %")
print(f"h_c with Z = pi/2: {h_simple:.0f} nm = {h_simple*10:.0f} angstrom")
print(f"h_c with GaN-on-GaN Z: {thickness(Z_gan):.0f} nm")
print(f"h_c with GaN-on-Si Z: {h_real:.0f} nm = {h_real*10:.0f} angstrom")
print(f"self-deepening flaw depth, uniform GaN: {thickness(Z_gan)/2:.0f} nm")
print("Neglected effects, h_c with GaN-on-Si Z:")
print(f"  growth strain +{extra*1e3:.1f}e-3 (tensile): {thickness(Z_real, strain+extra):.0f} nm")
print(f"  growth strain -{extra*1e3:.1f}e-3 (compressive): "
      f"{thickness(Z_real, strain-extra):.0f} nm")
print(f"  half the fracture energy: {thickness(Z_real, surfaces=two_gamma/2):.0f} nm")
print(f"  Si expansion frozen at 300 K: strain {mixed_strain*1e3:.2f} 1e-3, "
      f"stress {M_gan*mixed_strain:.2f} GPa, h_c {thickness(Z_real, mixed_strain):.0f} nm")
print(f"wafer thickness: {wafer/1e3:.0f} um")
print(f"stress lost to wafer at h = {h_simple:.0f} nm, plate / formula: "
      f"{100*loss:.2f} / {100*loss_formula:.2f} %")
print(f"wafer bending radius, plate / formula: {1e-9/abs(curvature):.1f} / {1e-9/stoney:.1f} m")
print("all tests passed")
```

Running it gives:

```
growth / final temperature: 1300 / 300 K
oscillator temperature: 750 K
high-T expansion GaN / Si: 6.4 / 4.2 1e-6/K
expansion at 300 K GaN / Si: 3.90 / 2.56 1e-6/K
mean expansion GaN / Si: 5.72 / 3.75 1e-6/K
occupation at growth / final T: 1.2811 / 0.0894
thermal mismatch strain: 1.966 1e-3
GaN C11 C12 C13 C33 C44: 390 145 106 398 105 GPa
Si C11 C12 C44: 166 64 80 GPa
GaN biaxial modulus M: 478.5 GPa
GaN plane-strain modulus E': 361.8 GPa
averaged Si bulk / shear / biaxial modulus: 98.0 / 68.4 / 212.6 GPa
tensile stress: 0.941 GPa = 0.00587 eV/angstrom^3
GaN lattice a / c: 3.19 / 5.19 angstrom
cohesion per pair / energy per bond: 9.0 / 2.25 eV
bonds cut per a*c cell, cheapest / dearest m-plane cut: 2 / 4
two surfaces 2*gamma: 4.35 J/m^2 = 0.272 eV/angstrom^2
pi/2: 1.5708
buried crack Z, Poisson ratio 0.10 / 0.35: 1.5689 / 1.5687
buried crack mouth opening (formula 4): 3.997 / 3.997 sigma*h/E'
Z free surface, isotropic: 1.974
Z free surface, GaN on GaN: 2.127
Z free surface, GaN on Si: 2.815
Z shift, coarser mesh: -0.61 %
Z shift, half box: +0.41 %
h_c with Z = pi/2: 1133 nm = 11327 angstrom
h_c with GaN-on-GaN Z: 836 nm
h_c with GaN-on-Si Z: 632 nm = 6321 angstrom
self-deepening flaw depth, uniform GaN: 418 nm
Neglected effects, h_c with GaN-on-Si Z:
  growth strain +0.5e-3 (tensile): 402 nm
  growth strain -0.5e-3 (compressive): 1137 nm
  half the fracture energy: 316 nm
  Si expansion frozen at 300 K: strain 3.16 1e-3, stress 1.51 GPa, h_c 244 nm
wafer thickness: 675 um
stress lost to wafer at h = 1133 nm, plate / formula: 1.49 / 1.51 %
wafer bending radius, plate / formula: 15.3 / 15.1 m
all tests passed
```
